\section{The Barker--Glover formula and the nuclear Darwin--Foldy term}

The Dirac energy of a lepton in a fixed Coulomb field depends on the principal quantum number $n$ and the angular momentum $j$, so that the levels $2S_{1/2}$ and $2P_{1/2}$ coincide. We derive the levels for a nucleus of finite mass through order $(Z\alpha)^4$, at arbitrary ratio of the two masses. The result contains a recoil term that separates levels of equal $n$ and $j$, and for $S$ states this term depends on the spin of the nucleus.

\subsection{Premises and conventions}

We use Heaviside--Lorentz units with $\hbar=c=1$ and $e^2=4\pi\alpha$, the metric $(+,-,-,-)$, and the Dirac representation, with $\beta=\gamma^0$, $\boldsymbol\alpha=\gamma^0\boldsymbol\gamma$ and $\sigma^{\mu\nu}=\tfrac{i}{2}[\gamma^\mu,\gamma^\nu]$. The Pauli matrices of the lepton are $\boldsymbol\sigma$ and those of the nucleus $\boldsymbol\sigma_N$. Squares such as $q^2$ are squares of three-vectors. The derivation rests on four premises.

\begin{enumerate}
\item The lepton is a point Dirac particle of mass $m$ and charge $-e$, without anomalous magnetic moment. The nucleus has mass $M$, charge $Ze$ and spin $I=0$ or $I=\tfrac12$. It stays in its ground state and is described by its elastic form factors.
\item The interaction is the exchange of one photon, taken in Coulomb gauge. Its amplitude between free positive-energy states serves as the potential in the Schr\"odinger equation of the centre-of-mass frame. Loop corrections and irreducible exchanges of several photons are excluded.
\item The coupling is weak, $Z\alpha\ll1$, and momenta are counted as of order $\mu Z\alpha$, where $\mu=mM/(m+M)$ is the reduced mass. Both velocities are then at most of order $Z\alpha$, whatever the mass ratio. The nuclear charge radius $r_N$ is counted as at most of order $1/\mu$. Corrections to the Coulomb Hamiltonian of relative order $(Z\alpha)^2$ are kept and treated in first-order perturbation theory.
\item The lepton spin and the relative orbital angular momentum $l$ are coupled to $j$, and $j$ and $I$ are coupled to $F$. The hyperfine-averaged energy $E_{nlj}$ is defined as the mean of the diagonal elements of the Hamiltonian in the states $|nljFm_F\rangle$ at fixed $n$, $l$, $j$, each $F$ having the weight $2F+1$. Elements of the nuclear-spin interaction between different $l$ or $j$ are counted as part of the hyperfine structure.
\end{enumerate}

To treat both nuclear spins together we put $\zeta=1$ for $I=\tfrac12$ and $\zeta=0$ for $I=0$. The masses enter through the ratios
\begin{equation}
x=\frac{\mu}{m},\qquad y=\frac{\mu}{M},\qquad \eta=xy=\frac{\mu}{m+M}.
\label{eq:ratios}
\end{equation}
Since $x+y=1$, they satisfy
\begin{equation}
x^3+y^3=1-3\eta,\qquad x^2+2\eta=1-y^2 .
\label{eq:massid}
\end{equation}
We also abbreviate $k=j+\tfrac12$ and $\lambda=l+\tfrac12$.

\subsection{Charge and current of the two particles}

A potential in a Schr\"odinger equation acts between states of unit norm. We therefore normalise the free spinors to $u^\dagger u=1$:
\begin{equation}
u(\mathbf p)=\sqrt{\frac{E_p+m}{2E_p}}
\begin{pmatrix}\chi\\[4pt] \dfrac{\boldsymbol\sigma\cdot\mathbf p}{E_p+m}\,\chi\end{pmatrix},
\qquad E_p=\sqrt{m^2+p^2}.
\label{eq:spinor}
\end{equation}
Let the lepton go from $\mathbf p$ to $\mathbf p'=\mathbf p+\mathbf q$. Its transition charge $\rho_\ell=u^\dagger(\mathbf p')u(\mathbf p)$ and current $\mathbf J_\ell=u^\dagger(\mathbf p')\boldsymbol\alpha\,u(\mathbf p)$ are regarded as matrices between the two-component spinors $\chi$. The square root in \eqref{eq:spinor} is $1-p^2/8m^2$ to second order. With the identity $(\boldsymbol\sigma\cdot\mathbf a)(\boldsymbol\sigma\cdot\mathbf b)=\mathbf a\cdot\mathbf b+i\boldsymbol\sigma\cdot(\mathbf a\times\mathbf b)$ and with $\mathbf p'\times\mathbf p=\mathbf q\times\mathbf p$ we obtain
\begin{equation}
\rho_\ell=1-\frac{p^2+p'^2}{8m^2}
+\frac{(\boldsymbol\sigma\cdot\mathbf p')(\boldsymbol\sigma\cdot\mathbf p)}{4m^2}
=1-\frac{q^2}{8m^2}+\frac{i\boldsymbol\sigma\cdot(\mathbf q\times\mathbf p)}{4m^2}.
\label{eq:rhol}
\end{equation}
The current will multiply the current of the nucleus, so it is needed to first order in the velocity:
\begin{equation}
\mathbf J_\ell=\frac{\boldsymbol\sigma(\boldsymbol\sigma\cdot\mathbf p)+(\boldsymbol\sigma\cdot\mathbf p')\boldsymbol\sigma}{2m}
=\frac{\mathbf p+\mathbf p'+i\boldsymbol\sigma\times\mathbf q}{2m}.
\label{eq:Jl}
\end{equation}

A nucleus of spin $\tfrac12$ that goes from $\mathbf P$ to $\mathbf P'=\mathbf P+\mathbf Q$ has the vertex
\begin{equation}
\Gamma^\mu=F_1\gamma^\mu+F_2\,\frac{i\sigma^{\mu\nu}Q_\nu}{2M},
\qquad F_1(0)=1,\quad F_2(0)=\kappa .
\label{eq:vertex}
\end{equation}
The $F_1$ part reproduces \eqref{eq:rhol} and \eqref{eq:Jl} with the nuclear mass, spin and momenta. In the $F_2$ part the time component is $i\sigma^{0\nu}Q_\nu=\boldsymbol\alpha\cdot\mathbf Q$, and its matrix element is
\begin{align}
\frac{u^\dagger(\mathbf P')\,\beta\boldsymbol\alpha\cdot\mathbf Q\,u(\mathbf P)}{2M}
&=\frac{(\boldsymbol\sigma_N\cdot\mathbf Q)(\boldsymbol\sigma_N\cdot\mathbf P)-(\boldsymbol\sigma_N\cdot\mathbf P')(\boldsymbol\sigma_N\cdot\mathbf Q)}{4M^2}\nonumber\\
&=-\frac{Q^2}{4M^2}+\frac{i\boldsymbol\sigma_N\cdot(\mathbf Q\times\mathbf P)}{2M^2}.
\label{eq:pauli}
\end{align}
The space components of the $F_2$ part add $i\kappa\,\boldsymbol\sigma_N\times\mathbf Q/2M$ to the current. The spin-independent term of \eqref{eq:pauli} combines with $F_1$ into the Sachs electric form factor, whose slope we take as the definition of the charge radius:
\begin{equation}
G_E=F_1-\frac{Q^2}{4M^2}F_2=1-\frac{r_N^2Q^2}{6}+\dots
\label{eq:GE}
\end{equation}
The term $-Q^2/8M^2$ that comes from \eqref{eq:rhol} stands in the charge density in addition to $G_E$.

A nucleus of spin 0 has a single form factor, which we also call $G_E$ and expand as in \eqref{eq:GE}. Between states of unit norm its four-current is $G_E\,(P+P')^\mu/(2\sqrt{E_PE_{P'}})$. The time component contains the factor
\begin{equation}
\frac{E_P+E_{P'}}{2\sqrt{E_PE_{P'}}}
=\left[1+\frac{(E_P-E_{P'})^2}{4E_PE_{P'}}\right]^{1/2},
\label{eq:scalar}
\end{equation}
which differs from 1 at fourth order in the velocity. A spinless nucleus thus has no term $-Q^2/8M^2$. Its current is $(\mathbf P+\mathbf P')/2M$ to first order.

In the centre-of-mass frame $\mathbf P=-\mathbf p$, $\mathbf P'=-\mathbf p'$ and $\mathbf Q=-\mathbf q$. Both nuclear spins are then covered by
\begin{align}
\rho_N&=1-q^2\left(\frac{r_N^2}{6}+\frac{\zeta}{8M^2}\right)
+\zeta(1+2\kappa)\frac{i\boldsymbol\sigma_N\cdot(\mathbf q\times\mathbf p)}{4M^2},
\label{eq:rhoN}\\
\mathbf J_N&=-\frac{\mathbf p+\mathbf p'+i\zeta(1+\kappa)\,\boldsymbol\sigma_N\times\mathbf q}{2M}.
\label{eq:JN}
\end{align}

\subsection{The two-body Hamiltonian}

In Coulomb gauge the charges interact through the instantaneous propagator $1/q^2$, and the currents through the transverse propagator $(\delta_{ab}-q_aq_b/q^2)/(q^2-q_0^2)$. The energy transfer $q_0$ is at most of order $p^2/\mu$, so $q_0^2/q^2$ counts as $(Z\alpha)^2$. The product of the two currents is already of that order, and premise 3 lets us put $q_0=0$. The product of the charges is $-4\pi Z\alpha$, and the potential is
\begin{equation}
\langle\mathbf p'|V|\mathbf p\rangle
=-\frac{4\pi Z\alpha}{q^2}\left[\rho_\ell\,\rho_N-\mathbf J_\ell^\perp\cdot\mathbf J_N^\perp\right],
\label{eq:exchange}
\end{equation}
where $\perp$ denotes the part perpendicular to $\mathbf q$.

The momenta $\mathbf p$ and $\mathbf p'$ have the same perpendicular part $\mathbf p_\perp$, and the spin currents are perpendicular to $\mathbf q$ as they stand. Hence
\begin{equation}
-\mathbf J_\ell^\perp\cdot\mathbf J_N^\perp
=\frac{1}{mM}\left[\mathbf p_\perp+\frac i2\,\boldsymbol\sigma\times\mathbf q\right]\cdot
\left[\mathbf p_\perp+\frac i2\,\zeta(1+\kappa)\,\boldsymbol\sigma_N\times\mathbf q\right].
\end{equation}
We multiply out, use $\mathbf p_\perp\cdot(\boldsymbol\sigma\times\mathbf q)=\boldsymbol\sigma\cdot(\mathbf q\times\mathbf p)$, and write $V=V_0+V_{\rm hf}$, collecting in $V_{\rm hf}$ the terms that contain the nuclear spin:
\begin{align}
V_0=-\frac{4\pi Z\alpha}{q^2}\biggl[&1-q^2\left(\frac1{8m^2}+\frac{\zeta}{8M^2}+\frac{r_N^2}{6}\right)+\frac{p_\perp^2}{mM}\nonumber\\
&+\left(\frac1{4m^2}+\frac1{2mM}\right)i\boldsymbol\sigma\cdot(\mathbf q\times\mathbf p)\biggr],
\label{eq:V0}\\
V_{\rm hf}=-\frac{4\pi Z\alpha\,\zeta}{q^2}\biggl[&\left(\frac{1+2\kappa}{4M^2}+\frac{1+\kappa}{2mM}\right)i\boldsymbol\sigma_N\cdot(\mathbf q\times\mathbf p)\nonumber\\
&-\frac{1+\kappa}{4mM}\,(\boldsymbol\sigma\times\mathbf q)\cdot(\boldsymbol\sigma_N\times\mathbf q)\biggr].
\label{eq:Vhf}
\end{align}

At fixed $n$, $l$, $j$ the states $|nljFm_F\rangle$ span the same space as the products $|nljm_j\rangle|Im_I\rangle$. The mean of premise 4 is the trace over this space divided by its dimension, and the trace may be taken in the product basis. Each term of $V_{\rm hf}$ is linear in $\boldsymbol\sigma_N$, whose trace is zero. Therefore $V_{\rm hf}$ does not contribute to $E_{nlj}$, and at given $r_N$ the averaged energy is independent of $\kappa$.

To pass to position space we apply $\int d^3q\,(2\pi)^{-3}e^{i\mathbf q\cdot\mathbf r}$ to the dependence on $\mathbf q$. A factor $\mathbf p$ becomes the momentum operator standing on the right, and a factor $\mathbf p'$ the same operator standing on the left. The transforms needed are
\begin{equation}
1\to\delta^3(\mathbf r),\qquad
\frac{4\pi}{q^2}\to\frac1r,\qquad
\frac{4\pi i\mathbf q}{q^2}\to-\frac{\mathbf r}{r^3},\qquad
\frac{4\pi q_aq_b}{q^4}\to\frac12\,\partial_a\partial_b r .
\end{equation}
The third is the gradient of the second. The fourth holds because $\nabla^2r=2/r$, so that $r$ corresponds to $-8\pi/q^4$. With $\hat{\mathbf r}=\mathbf r/r$ we have $\partial_a\partial_br=(\delta_{ab}-\hat r_a\hat r_b)/r$. Writing $p_\perp^2=p'_a(\delta_{ab}-q_aq_b/q^2)p_b$, with repeated indices summed, we find
\begin{equation}
\frac{4\pi p_\perp^2}{q^2}\to\frac12W,\qquad
W=p_a\,\frac{\delta_{ab}+\hat r_a\hat r_b}{r}\,p_b .
\label{eq:W}
\end{equation}

We add the free energies $\sqrt{m^2+p^2}+\sqrt{M^2+p^2}$, expanded through $p^4$. The Hamiltonian without $V_{\rm hf}$ is then
\begin{equation}
H=m+M+H_0+H_{\rm kin}+H_{\rm oo}+H_{\rm so}+H_{\rm D}+H_{\rm DF}+H_{\rm size},
\qquad H_0=\frac{p^2}{2\mu}-\frac{Z\alpha}{r},
\label{eq:H}
\end{equation}
where, with $\mathbf L=\mathbf r\times\mathbf p$,
\begin{align}
H_{\rm kin}&=-\frac{p^4}{8}\left(\frac1{m^3}+\frac1{M^3}\right), &
H_{\rm oo}&=-\frac{Z\alpha}{2mM}\,W,\nonumber\\
H_{\rm so}&=Z\alpha\left(\frac1{4m^2}+\frac1{2mM}\right)\frac{\boldsymbol\sigma\cdot\mathbf L}{r^3}, &
H_{\rm D}&=\frac{\pi Z\alpha}{2m^2}\,\delta^3(\mathbf r),\nonumber\\
H_{\rm DF}&=\zeta\,\frac{\pi Z\alpha}{2M^2}\,\delta^3(\mathbf r), &
H_{\rm size}&=\frac{2\pi Z\alpha}{3}\,r_N^2\,\delta^3(\mathbf r).
\label{eq:terms}
\end{align}
These are the relativistic kinetic correction, the orbit--orbit interaction, the spin--orbit interaction, the Darwin term of the lepton, the nuclear Darwin--Foldy term and the finite-size term. Each commutes with $\mathbf L^2$ and with $\mathbf L+\boldsymbol\sigma/2$. Within a degenerate level of $H_0$ they are therefore diagonal in the basis $|nljm_j\rangle$, and the first-order shifts are their expectation values.

\subsection{Expectation values}

The eigenvalues of $H_0$ are $E_n=-\mu(Z\alpha)^2/2n^2$, with $n=n_r+l+1$ and $n_r$ the number of radial nodes. The reduced radial function $w(r)$, which is $r$ times the radial part of the wave function $\psi$, obeys
\begin{equation}
-\frac{w''}{2\mu}+Uw=E_nw,\qquad U=\frac{l(l+1)}{2\mu r^2}-\frac{Z\alpha}{r}.
\label{eq:radial}
\end{equation}
In this equation both $Z\alpha$ and $l$ may be varied continuously at fixed $n_r$. The Hellmann--Feynman theorem, applied to each in turn, gives
\begin{equation}
\left\langle\frac1r\right\rangle=\frac{\mu Z\alpha}{n^2},\qquad
\left\langle\frac1{r^2}\right\rangle=\frac{(\mu Z\alpha)^2}{n^3\lambda}.
\label{eq:r12}
\end{equation}
Multiplying \eqref{eq:radial} by $w'$ and integrating by parts gives $w'(0)^2/2\mu=\langle dU/dr\rangle$. For $l=0$ the left side is $2\pi|\psi(0)|^2/\mu$ and the right side is $Z\alpha\langle r^{-2}\rangle$. For $l\ge1$ the left side vanishes, so that $l(l+1)\langle r^{-3}\rangle=\mu Z\alpha\langle r^{-2}\rangle$. Thus
\begin{equation}
|\psi(0)|^2=\frac{(\mu Z\alpha)^3}{\pi n^3}\,\delta_{l0},\qquad
\left\langle\frac1{r^3}\right\rangle=\frac{(\mu Z\alpha)^3}{n^3\,l(l+1)\lambda}\quad(l\ge1).
\label{eq:r3}
\end{equation}

The expectation value of $p^4$ is the squared norm of $p^2\psi=2\mu(E_n+Z\alpha/r)\psi$. By \eqref{eq:r12},
\begin{equation}
\langle p^4\rangle=4\mu^2\left\langle\left(E_n+\frac{Z\alpha}{r}\right)^2\right\rangle
=\frac{(\mu Z\alpha)^4}{n^3}\left(\frac4\lambda-\frac3n\right).
\label{eq:p4}
\end{equation}

In $\langle W\rangle$ we let one momentum operator act to each side. Under the angular integral, $|\partial_r\psi|^2$ may be replaced by $|\nabla\psi|^2-l(l+1)|\psi|^2/r^2$, so that
\begin{equation}
\langle W\rangle=\int d^3r\,\frac{|\nabla\psi|^2+|\partial_r\psi|^2}{r}
=2\int d^3r\,\frac{|\nabla\psi|^2}{r}-l(l+1)\left\langle\frac1{r^3}\right\rangle ,
\end{equation}
where the last term is absent for $l=0$. The Schr\"odinger equation gives $|\nabla\psi|^2=\tfrac12\nabla^2|\psi|^2+2\mu(E_n+Z\alpha/r)|\psi|^2$. Moving the Laplacian onto $1/r$ and using $\nabla^2(1/r)=-4\pi\delta^3(\mathbf r)$, we get
\begin{equation}
\int d^3r\,\frac{|\nabla\psi|^2}{r}
=-2\pi|\psi(0)|^2+2\mu E_n\left\langle\frac1r\right\rangle+2\mu Z\alpha\left\langle\frac1{r^2}\right\rangle .
\end{equation}
We insert \eqref{eq:r12} and \eqref{eq:r3} and note that $\delta_{l0}/\lambda=2\delta_{l0}$:
\begin{align}
\langle W\rangle&=\frac{(\mu Z\alpha)^3}{n^3}\left[-4\delta_{l0}-\frac2n+\frac4\lambda-\frac{1-\delta_{l0}}{\lambda}\right]\nonumber\\
&=\frac{(\mu Z\alpha)^3}{n^3}\left[\frac3\lambda-\frac2n-2\delta_{l0}\right].
\label{eq:Wav}
\end{align}

The spin--orbit term vanishes in $S$ states, because the factor $\mathbf p'\times\mathbf p$ in \eqref{eq:V0} averages to zero between spherically symmetric wave functions. For $l\ge1$ the operator $\boldsymbol\sigma\cdot\mathbf L$ has the eigenvalue $l$ when $k=l+1$, and the eigenvalue $-(l+1)$ when $k=l$. In both cases
\begin{equation}
\frac{\langle\boldsymbol\sigma\cdot\mathbf L\rangle}{l(l+1)\lambda}=2\left(\frac1\lambda-\frac1k\right).
\label{eq:sL}
\end{equation}

All the shifts are multiples of the energy
\begin{equation}
\varepsilon_n=\frac{\mu(Z\alpha)^4}{2n^3}.
\end{equation}
Substituting \eqref{eq:r3}, \eqref{eq:p4}, \eqref{eq:Wav} and \eqref{eq:sL} into \eqref{eq:terms}, and expressing the masses by \eqref{eq:ratios} and \eqref{eq:massid}, we obtain
\begin{align}
\langle H_{\rm kin}\rangle&=\varepsilon_n(1-3\eta)\left(\frac3{4n}-\frac1\lambda\right),\nonumber\\
\langle H_{\rm oo}\rangle&=\varepsilon_n\,\eta\left(\frac2n-\frac3\lambda+2\delta_{l0}\right),\nonumber\\
\langle H_{\rm so}\rangle&=\varepsilon_n(1-y^2)\left(\frac1\lambda-\frac1k\right)(1-\delta_{l0}),\nonumber\\
\langle H_{\rm D}\rangle&=\varepsilon_n\,x^2\,\delta_{l0},\qquad
\langle H_{\rm DF}\rangle=\varepsilon_n\,\zeta\,y^2\,\delta_{l0},
\label{eq:shifts}
\end{align}
together with the finite-size shift
\begin{equation}
\langle H_{\rm size}\rangle=\frac{2(Z\alpha)^4\mu^3}{3n^3}\,r_N^2\,\delta_{l0}.
\label{eq:size}
\end{equation}

\subsection{The Barker--Glover formula}

Let $\Delta E$ be the sum of the five shifts \eqref{eq:shifts}. The terms in $1/n$ have the coefficient $\tfrac34(1-3\eta)+2\eta=\tfrac14(3-\eta)$. The terms in $1/\lambda$ from $H_{\rm kin}$ and $H_{\rm oo}$ have the coefficient $-(1-3\eta)-3\eta=-1$. The terms in $\delta_{l0}$ from $H_{\rm oo}$ and $H_{\rm D}$ have the coefficient $2\eta+x^2=1-y^2$, the same mass factor as the spin--orbit term. Hence
\begin{equation}
\frac{\Delta E}{\varepsilon_n}=\frac{3-\eta}{4n}-\frac1\lambda
+(1-y^2)\left[\left(\frac1\lambda-\frac1k\right)(1-\delta_{l0})+\delta_{l0}\right]+\zeta y^2\delta_{l0}.
\end{equation}
An $S$ state has $\lambda=\tfrac12$ and $k=1$, so that $1/\lambda-1/k=1$. The square bracket therefore equals $1/\lambda-1/k$ for every $l$, and
\begin{equation}
\Delta E=\varepsilon_n\left[\frac3{4n}-\frac1k-\frac{\eta}{4n}
+y^2\left(\frac1k-\frac1\lambda+\zeta\,\delta_{l0}\right)\right].
\label{eq:sum}
\end{equation}

The first three terms can be expressed through the Dirac factor, which is the energy of a Dirac particle in a fixed Coulomb field in units of its mass:
\begin{equation}
f=\left[1+\frac{(Z\alpha)^2}{\bigl(n-k+\sqrt{k^2-(Z\alpha)^2}\,\bigr)^2}\right]^{-1/2}.
\label{eq:f}
\end{equation}
The quantity in round brackets is $n-(Z\alpha)^2/2k+\dots$, so the fraction is $(Z\alpha)^2/n^2+(Z\alpha)^4/n^3k+\dots$. The binomial series then gives
\begin{equation}
f-1=-\frac{(Z\alpha)^2}{2n^2}+\frac{(Z\alpha)^4}{2n^3}\left(\frac3{4n}-\frac1k\right)+O\bigl((Z\alpha)^6\bigr).
\label{eq:fexp}
\end{equation}
Through order $(Z\alpha)^4$, the product $\mu(f-1)$ is thus the sum of $E_n$ and the first two terms of \eqref{eq:sum}. To the same order the third term is
\begin{equation}
-\frac{\varepsilon_n\eta}{4n}=-\frac{\mu^2(Z\alpha)^4}{8n^4(m+M)}=-\frac{\mu^2(f-1)^2}{2(m+M)}.
\end{equation}
The last term has the prefactor $\varepsilon_ny^2=(Z\alpha)^4\mu^3/2n^3M^2$. For $\zeta=1$ its bracket vanishes in $S$ states, where $1/k-1/\lambda=-1$, and equals $1/k-1/\lambda$ in the other states. For a nucleus of spin $\tfrac12$ with $r_N=0$ we arrive at the Barker--Glover formula,
\begin{align}
E_{nlj}^{(1/2)}={}&m+M+\mu(f-1)-\frac{\mu^2(f-1)^2}{2(m+M)}\nonumber\\
&+\frac{(Z\alpha)^4\mu^3}{2n^3M^2}\left[\frac1{j+\frac12}-\frac1{l+\frac12}\right](1-\delta_{l0}).
\label{eq:BG}
\end{align}
For $r_N\neq0$ the shift \eqref{eq:size} is added. Under premises 1 to 4, equation \eqref{eq:BG} gives the hyperfine-averaged level through order $(Z\alpha)^4$, and no expansion in $m/M$ has been made. The terms of order $(Z\alpha)^6$ and higher that $f$ carries are not fixed by this derivation. They are so arranged that for $M\to\infty$ the difference $E_{nlj}^{(1/2)}-M$ becomes the Dirac energy $mf$.

\subsection{The Darwin--Foldy term and the charge radius}

For a nucleus of spin 0 we put $\zeta=0$ in \eqref{eq:sum}, which removes $\langle H_{\rm DF}\rangle$:
\begin{equation}
E_{nlj}^{(0)}=E_{nlj}^{(1/2)}-\frac{(Z\alpha)^4\mu^3}{2n^3M^2}\,\delta_{l0}.
\label{eq:spin0}
\end{equation}
Equivalently, the spin-0 levels are given by \eqref{eq:BG} with the factor $1-\delta_{l0}$ omitted.

The operators $H_{\rm DF}$ and $H_{\rm size}$ are both multiples of $\delta^3(\mathbf r)$, and their shifts combine into
\begin{equation}
\langle H_{\rm DF}+H_{\rm size}\rangle
=\frac{2(Z\alpha)^4\mu^3}{3n^3}\left(r_N^2+\frac{3\zeta}{4M^2}\right)\delta_{l0}.
\label{eq:radius}
\end{equation}
At this order a spin-$\tfrac12$ nucleus of squared radius $r_N^2$ therefore has the same averaged levels as a spinless nucleus of the same mass and charge with squared radius $r_N^2+3/4M^2$.

The shift $3/4M^2$ can be traced to the nuclear charge density. In the Breit frame, $\mathbf P'=-\mathbf P=\mathbf Q/2$, both nuclear energies are $E_P=M\sqrt{1+\tau}$ with $\tau=Q^2/4M^2$. The unexpanded spinors \eqref{eq:spinor}, taken with the mass $M$, give
\begin{equation}
u^\dagger(\mathbf P')u(\mathbf P)=\frac{E_P+M}{2E_P}\left[1-\frac{P^2}{(E_P+M)^2}\right]=\frac{M}{E_P},
\end{equation}
and the left side of \eqref{eq:pauli} becomes $-\tau M/E_P$. Their sum, weighted with $F_1$ and $F_2$, is
\begin{equation}
\rho_N=\frac{G_E}{\sqrt{1+\tau}}=1-\frac{Q^2}{6}\left(r_N^2+\frac{3}{4M^2}\right)+\dots
\label{eq:breit}
\end{equation}
For spin 0 the factor \eqref{eq:scalar} equals 1 in this frame, and $\rho_N=G_E$. The level formula must consequently be matched to the definition of the radius. With the radius defined by the slope of $G_E$, a spin-$\tfrac12$ nucleus requires \eqref{eq:BG}. With the radius defined by the slope of $\rho_N$, the Darwin--Foldy term is part of the finite-size shift, and \eqref{eq:spin0} applies to both spins.

Two special cases, both with $r_N=0$, confirm the dependence on $\zeta$. First let $m\to\infty$ with $\zeta=0$, so that a spinless particle of mass $M$ moves in a fixed Coulomb field. Then $y\to1$ and $\eta\to0$, the terms in $1/k$ cancel in \eqref{eq:sum}, and $\Delta E=\varepsilon_n(3/4n-1/\lambda)$. The Klein--Gordon energy in a Coulomb field is $Mf$ with $k$ replaced by $\lambda$, and by \eqref{eq:fexp} this is its term of order $(Z\alpha)^4$.

Second, take $\zeta=1$ and average over the lepton spin as well. The two particles then enter on the same footing, and the result has to be symmetric in $m$ and $M$. A level $j$ has the weight $2k$, and the weights at given $l$ add up to $4\lambda$. The mean of $1/k$ is thus $(2+2)/4\lambda=1/\lambda$ for $l\ge1$ and 1 for $l=0$, that is, $1/\lambda-\delta_{l0}$. In \eqref{eq:sum} the Darwin--Foldy term cancels what is left of the unsymmetric term in $y^2$, and
\begin{equation}
\overline{\Delta E}=\varepsilon_n\left[\frac{3-\eta}{4n}-\frac1\lambda+\delta_{l0}\right].
\end{equation}
This depends on the masses through $\mu$ and $\eta$, both of which are symmetric.

\subsection{The $2S$--$2P_{1/2}$ splitting of muonic hydrogen}

The levels $2S_{1/2}$ and $2P_{1/2}$ share $n=2$ and $k=1$, so the terms containing $f$ cancel in their difference. The bracket multiplying $y^2$ in \eqref{eq:sum} is $\tfrac13$ for $2P_{1/2}$ and $\zeta-1$ for $2S_{1/2}$. Including the finite-size shift \eqref{eq:size}, we find
\begin{equation}
\Delta\equiv E(2P_{1/2})-E(2S_{1/2})
=C\left[\frac1{M^2}-\frac{3\zeta}{4M^2}-r_N^2\right],\qquad
C=\frac{(Z\alpha)^4\mu^3}{12}.
\label{eq:split}
\end{equation}
For $r_N=0$ this is $(Z\alpha)^4\mu^3/48M^2$ with a nucleus of spin $\tfrac12$, and four times as much with a nucleus of spin 0. By premise 2, $\Delta$ is the one-photon-exchange part of the splitting and contains neither vacuum polarisation nor self-energy.

As a model of muonic hydrogen we take a nucleus with $Z=1$, spin $\tfrac12$ and the proton mass, $M=938.3$~MeV, and a lepton with an assumed mass of $207$ electron masses, $m=105.8$~MeV. The numbers that follow belong to this model. The reduced mass is $\mu=95.06$~MeV, the mass ratios are $y=0.1013$ and $\eta=0.0910$, and the unit of the shifts is $\varepsilon_2=16.85$~meV. The five shifts \eqref{eq:shifts}, in meV, are as follows.

\begin{center}
\begin{tabular}{lrrr}
\hline
Term & $2S_{1/2}$ & $2P_{1/2}$ & Contribution to $\Delta$\\
\hline
$H_{\rm kin}$ & $-19.8993$ & $-3.5717$ & $16.3277$\\
$H_{\rm oo}$ & $-4.6019$ & $-1.5340$ & $3.0679$\\
$H_{\rm so}$ & $0$ & $-5.5582$ & $-5.5582$\\
$H_{\rm D}$ & $13.6068$ & $0$ & $-13.6068$\\
$H_{\rm DF}$ & $0.1729$ & $0$ & $-0.1729$\\
\hline
Sum & $-10.7215$ & $-10.6639$ & $0.0576$\\
\hline
\end{tabular}
\end{center}

The first four contributions to $\Delta$ add up to $C/M^2=0.2306$~meV, the splitting for a spinless point nucleus. The Darwin--Foldy term raises the $2S$ level by $0.1729$~meV and removes three quarters of that value. The Barker--Glover splitting that remains is
\begin{equation}
\Delta\big|_{r_N=0}=\frac{(Z\alpha)^4\mu^3}{48M^2}=0.0576\ \text{meV},
\end{equation}
with $2P_{1/2}$ above $2S_{1/2}$.

With $\hbar$ and $c$ restored, the coefficient of the squared radius is $C=5.21$~meV/fm$^2$, and the Darwin--Foldy term corresponds to $\tfrac34(\hbar/Mc)^2=0.0332$~fm$^2$. For an assumed charge radius $r_N=0.8$~fm, the finite-size term raises the $2S$ level by $3.336$~meV. This exceeds the Barker--Glover splitting and reverses the sign of the total, giving $\Delta=-3.279$~meV. The spin-0 formula yields the same $\Delta$ with the radius $(r_N^2+3/4M^2)^{1/2}=0.820$~fm, which is larger than $r_N$ by $2.6$ percent.